# Is a Floating Argon Sheath Collisionless at 1 Pa?: verification in Python

```python
"""Is a floating argon sheath collisionless at 1 Pa?

Result under test: a sheath of five Debye lengths is much thinner than the
ion mean free path, so most ions cross it without a collision.
Symbols (lengths in Debye lengths, speeds in Bohm speeds, energies in Te):
  eta    = -potential/Te          u = ion speed, one value at each x
  field  = d(eta)/dx              Lam = ion mean free path
Every ion-neutral collision is taken as a charge exchange: new ion at rest.
The sheath equations give all ions at one place a single speed, so the space
charge of slow newborn ions is not counted separately. These equations also
leave out ionization, in the presheath as well as in the sheath.
Dimensional algebra is done in atomic units, printed lengths are in mm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp, solve_ivp, trapezoid
from scipy.optimize import brentq

# ---------- inputs ----------
pressure_Pa, gas_K, Te_eV = 1.0, 300.0, 3.0
density_m3, sigma_m2 = 1e16, 1e-18
several = 5.0
argon_u = 39.95
edge_to_bulk = 0.3            # sensitivity case: stated density is the bulk one
ion_threshold_eV = 15.8       # rough
ion_sigma_m2 = 3e-20          # near the peak of the cross section, too large near threshold

bohr = sc.physical_constants["Bohr radius"][0]
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
mm = 1e3 * bohr               # one atomic unit of length in mm
T = Te_eV / hartree_eV
M = argon_u * sc.atomic_mass / sc.m_e
n = density_m3 * bohr**3
gas_m3 = pressure_Pa / (sc.k * gas_K)
mfp = 1 / (gas_m3 * bohr**3 * sigma_m2 / bohr**2)
debye = np.sqrt(T / (4 * np.pi * n))
Lam = mfp / debye
bohm_ms = np.sqrt(Te_eV * sc.e / (argon_u * sc.atomic_mass))

# ---------- Debye length from a numerical Poisson solution in SI ----------
source = sc.e * density_m3 / sc.epsilon_0 * 1e-6      # V/mm^2
grid = np.linspace(0, 1, 201)
guess = -0.03 * np.exp(-grid / 0.2)
poisson = solve_bvp(
    lambda x, y: np.vstack([y[1], source * np.expm1(y[0] / Te_eV)]),
    lambda a, b: np.array([a[0] + 0.03, b[0]]),
    grid, np.vstack([guess, -guess / 0.2]), tol=1e-8, max_nodes=20000)
assert poisson.success
volt, slope = poisson.sol(0.2)
debye_numeric_mm = -volt / slope
assert abs(debye_numeric_mm / (debye * mm) - 1) < 3e-3  # weak nonlinearity

# ---------- Bohm condition: sign of the space charge at small eta ----------
def edge_charge(u_edge, eta=1e-3):
    return 1 / np.sqrt(1 + 2 * eta / u_edge**2) - np.exp(-eta)

assert edge_charge(0.9) < 0 < edge_charge(1.0) < edge_charge(1.1)

# ---------- floating potential ----------
eta_wall = 0.5 * np.log(M / (2 * np.pi))
one_way = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi),
               0, np.inf)[0]
eta_balance = brentq(lambda e: one_way * np.sqrt(M) * np.exp(-e) - 1, 0, 20)
assert abs(eta_balance - eta_wall) < 1e-7

# ---------- Child thickness: profile must satisfy Poisson's equation ----------
child = np.sqrt(2) / 3 * (2 * eta_wall)**0.75

def child_eta(x):
    return eta_wall * (x / child)**(4 / 3)

for x in (0.3 * child, 0.6 * child, 0.9 * child):
    h = 1e-3
    curvature = (child_eta(x + h) - 2 * child_eta(x) + child_eta(x - h)) / h**2
    assert abs(curvature * np.sqrt(2 * child_eta(x)) - 1) < 1e-4

# ---------- ion beam with friction, from presheath to wall ----------
def march(state, path, span=2000.0):
    def rhs(x, y):
        u, eta, field = y
        return [field / u - u / path, field, 1 / u - np.exp(-eta)]

    def at_wall(x, y):
        return y[1] - eta_wall

    def at_bohm(x, y):
        return y[0] - 1
    at_wall.terminal = True
    at_bohm.direction = 1
    run = solve_ivp(rhs, (0, span), state, method="DOP853", rtol=1e-9,
                    atol=1e-11, dense_output=True, events=[at_wall, at_bohm])
    assert run.status == 1, "wall potential not reached"
    return run


def presheath_start(u, path):
    """Slowly varying, nearly quasineutral state at speed u < 1."""
    field = u**2 / (path * (1 - u**2))
    accel = u**3 / (path * (1 - u**2))
    charge = 2 * u / (path * (1 - u**2)**2) * accel
    return [u, -np.log(1 / u - charge), field]


def full_sheath(path, u_start=0.3):
    run = march(presheath_start(u_start, path), path)
    x_bohm = run.t_events[1][0]
    return run, x_bohm, run.t[-1] - x_bohm


run, x_bohm, thick = full_sheath(Lam)
assert abs(full_sheath(Lam, 0.4)[2] / thick - 1) < 0.01
assert thick > child

def place(speed):
    return brentq(lambda x: run.sol(x)[0] - speed, 0, x_bohm)

def presheath_length(u1, u2):      # in mean free paths
    return 1 / (2 * u1**2) - 1 / (2 * u2**2) - np.log(u2 / u1)

assert abs(place(0.6) / (Lam * presheath_length(0.3, 0.6)) - 1) < 0.01
presheath_full = (x_bohm - place(0.5)) * debye * mm
presheath_neutral = presheath_length(0.5, 1.0) * mfp * mm

# ---------- same sheath with friction switched off past the Bohm point ----------
u0, eta0, field0 = run.sol(x_bohm)
free_thick = march([u0, eta0, field0], np.inf).t[-1]

def free_field(eta):
    return np.sqrt(field0**2 + 2 * (np.sqrt(1 + 2 * (eta - eta0)) - 1
                                    + np.exp(-eta) - np.exp(-eta0)))

free_quad = quad(lambda e: 1 / free_field(e), eta0, eta_wall, limit=200)[0]
assert abs(free_quad / free_thick - 1) < 1e-5
assert thick < free_thick          # slowed ions add space charge

# ---------- survival and wall energy: formula against particle steps ----------
# Every ion enters at the Bohm speed; the energy spread from the presheath is left out.
slabs = 400
x_grid = np.linspace(0, thick, slabs + 1)
eta_grid = run.sol(x_bohm + x_grid)[1]
survive = np.exp(-thick / Lam)
energy_free = 0.5 + eta_wall - eta0
energy_mean = survive * energy_free + trapezoid(
    np.exp(-(thick - x_grid) / Lam) * (eta_wall - eta_grid) / Lam, x_grid)

rng = np.random.default_rng(7)
ions = 100000
kinetic = np.full(ions, 0.5)
untouched = np.ones(ions, dtype=bool)
chance = thick / slabs / Lam
for gain in np.diff(eta_grid):
    kinetic += gain / 2
    hit = rng.random(ions) < chance
    kinetic[hit] = 0.0
    untouched[hit] = False
    kinetic += gain / 2
assert abs(untouched.mean() - survive) < 5 * np.sqrt(
    survive * (1 - survive) / ions) + 2e-4
assert abs(kinetic.mean() - energy_mean) < 5 * kinetic.std() / np.sqrt(
    ions) + 1e-3

# ---------- neglected effects ----------
# Ionization is sized in the sheath only, with a rate that is too high because the
# near-peak cross section is used from threshold up. Its effect on the presheath,
# which sets the field at the Bohm point, is not sized.
thermal = sc.k * gas_K / (Te_eV * sc.e)
nodes, weights = np.polynomial.hermite_e.hermegauss(20)
weights = weights / weights.sum()
a, b, c = np.meshgrid(nodes, nodes, nodes, indexing="ij")
w3 = np.einsum("i,j,k->ijk", weights, weights, weights)
relative = np.sum(w3 * np.sqrt((1 - np.sqrt(thermal) * a)**2
                               + thermal * (b**2 + c**2)))
assert abs(relative - (1 + thermal)) < 1e-4

mean_electron = np.sqrt(8 * Te_eV * sc.e / (np.pi * sc.m_e))
ratio_iz = ion_threshold_eV / Te_eV
rate_iz = ion_sigma_m2 * mean_electron * (1 + ratio_iz) * np.exp(-ratio_iz)
v_scale = np.sqrt(2 * Te_eV * sc.e / sc.m_e)
rate_quad = ion_sigma_m2 * v_scale * 4 / np.sqrt(np.pi) * quad(
    lambda v: v**3 * np.exp(-v * v), np.sqrt(ratio_iz), np.inf)[0]
assert abs(rate_iz / rate_quad - 1) < 1e-6
electron_column = trapezoid(np.exp(-eta_grid), x_grid) * debye * bohr
ionized = gas_m3 * rate_iz * electron_column / bohm_ms

debye_low = debye / np.sqrt(edge_to_bulk)
thick_low = full_sheath(mfp / debye_low)[2] * debye_low

# ---------- verdict ----------
estimate = several * debye
assert estimate / mfp < 0.2
assert child * debye < estimate < mfp
assert thick * debye < mfp and thick_low < mfp
critical_Pa = pressure_Pa * mfp / estimate

def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Gas pressure", pressure_Pa, "Pa")
show("Gas temperature", gas_K, "K")
show("Electron temperature", Te_eV, "eV")
show("Sheath-edge plasma density", density_m3, "m^-3")
show("Ion-neutral cross section", sigma_m2 * 1e20, "angstrom^2")
show("Argon mass", argon_u, "u", 4)
show("Gas density", gas_m3, "m^-3", 4)
show("Ion mean free path", mfp * mm, "mm")
show("Ion mean free path, converted", mfp * bohr * 1e10, "angstrom")
show("Debye length", debye * mm, "mm")
show("Debye length from numerical Poisson", debye_numeric_mm, "mm")
show("Mean free path / Debye length", Lam)
show("Debye lengths taken as 'several'", several)
show("Estimated sheath thickness", estimate * mm, "mm")
show("Estimated thickness, converted", estimate * bohr * 1e10, "angstrom")
show("Estimated thickness / mean free path", estimate / mfp)
show("Collision chance, estimate", 100 * (1 - np.exp(-estimate / mfp)), "%")
show("Pressure where estimate = mean free path", critical_Pa, "Pa")
show("Same pressure, converted", critical_Pa / sc.torr * 1e3, "mTorr")
show("Bohm speed", bohm_ms, "m/s")
show("Wall drop / Te", eta_wall)
show("Wall drop as ion energy", eta_wall * Te_eV, "eV")
show("Child thickness / Debye length", child)
show("Child thickness", child * debye * mm, "mm")
show("Child thickness / mean free path", child / Lam)
show("Collision chance, Child", 100 * (1 - np.exp(-child / Lam)), "%")
show("Bohm point to wall / Debye length", thick)
show("Bohm point to wall", thick * debye * mm, "mm")
show("Bohm point to wall / mean free path", thick / Lam)
show("Collision chance from Bohm point", 100 * (1 - survive), "%")
show("Same chance, particle steps", 100 * (1 - untouched.mean()), "%")
show("eta at Bohm point", eta0)
show("Field at Bohm point (Te per Debye length)", field0)
show("Frictionless thickness / Debye length", free_thick)
show("Thinning by friction, single-speed model", 100 * (1 - thick / free_thick), "%")
show("Wall ion energy without collisions", energy_free * Te_eV, "eV")
show("Mean wall ion energy with collisions, Bohm-speed entry", energy_mean * Te_eV, "eV")
show("Same mean energy, particle steps", kinetic.mean() * Te_eV, "eV")
show("Mean energy loss, Bohm-speed entry", 100 * (1 - energy_mean / energy_free), "%")
show("Presheath u=0.5 to 1, quasineutral", presheath_neutral, "mm")
show("Presheath u=0.5 to 1, full equations", presheath_full, "mm")
show("Collision rate rise by neutral motion", 100 * (relative - 1), "%")
show("Ionization threshold (rough)", ion_threshold_eV, "eV")
show("Ionization cross section (near peak)", ion_sigma_m2 * 1e20, "angstrom^2")
show("Ions made in sheath / ion flux (overestimate)", 100 * ionized, "%")
show("Edge-to-bulk ratio, sensitivity case", edge_to_bulk)
show("Debye length, sensitivity case", debye_low * mm, "mm")
show("Five Debye lengths / path, that case", several * debye_low / mfp)
show("Bohm point to wall, that case", thick_low * mm, "mm")
show("Bohm point to wall / path, that case", thick_low / mfp)
show("Collision chance, that case",
     100 * (1 - np.exp(-thick_low / mfp)), "%")
print("PASS")
```

It prints:

```
Gas pressure: 1 Pa
Gas temperature: 300 K
Electron temperature: 3 eV
Sheath-edge plasma density: 1e+16 m^-3
Ion-neutral cross section: 100 angstrom^2
Argon mass: 39.95 u
Gas density: 2.414e+20 m^-3
Ion mean free path: 4.14 mm
Ion mean free path, converted: 4.14e+07 angstrom
Debye length: 0.129 mm
Debye length from numerical Poisson: 0.129 mm
Mean free path / Debye length: 32.2
Debye lengths taken as 'several': 5
Estimated sheath thickness: 0.644 mm
Estimated thickness, converted: 6.44e+06 angstrom
Estimated thickness / mean free path: 0.155
Collision chance, estimate: 14.4 %
Pressure where estimate = mean free path: 6.43 Pa
Same pressure, converted: 48.3 mTorr
Bohm speed: 2.69e+03 m/s
Wall drop / Te: 4.68
Wall drop as ion energy: 14 eV
Child thickness / Debye length: 2.52
Child thickness: 0.325 mm
Child thickness / mean free path: 0.0784
Collision chance, Child: 7.54 %
Bohm point to wall / Debye length: 6.71
Bohm point to wall: 0.864 mm
Bohm point to wall / mean free path: 0.209
Collision chance from Bohm point: 18.8 %
Same chance, particle steps: 18.8 %
eta at Bohm point: 0.0475
Field at Bohm point (Te per Debye length): 0.125
Frictionless thickness / Debye length: 7.27
Thinning by friction, single-speed model: 7.65 %
Wall ion energy without collisions: 15.4 eV
Mean wall ion energy with collisions, Bohm-speed entry: 14.3 eV
Same mean energy, particle steps: 14.3 eV
Mean energy loss, Bohm-speed entry: 7.3 %
Presheath u=0.5 to 1, quasineutral: 3.34 mm
Presheath u=0.5 to 1, full equations: 3.6 mm
Collision rate rise by neutral motion: 0.862 %
Ionization threshold (rough): 15.8 eV
Ionization cross section (near peak): 3 angstrom^2
Ions made in sheath / ion flux (overestimate): 3.57 %
Edge-to-bulk ratio, sensitivity case: 0.3
Debye length, sensitivity case: 0.235 mm
Five Debye lengths / path, that case: 0.284
Bohm point to wall, that case: 1.36 mm
Bohm point to wall / path, that case: 0.329
Collision chance, that case: 28 %
PASS
```
